# Relaxed and frozen long-range order in the thermodynamic factor of an alloy: a program that tests the result

```python
# RESULT UNDER TEST
# An alloy has free energy per atom g(c, eta): c = fraction of B, eta = order.
# If eta relaxes to a minimum with g_ee > 0, G(c) = min over eta of g has curvature
#     G'' = g_cc - g_ce**2 / g_ee        (Schur complement),
# so the thermodynamic factor Phi = c(1-c) G''/kT is never above the factor
# c(1-c) g_cc/kT for order frozen at its equilibrium value.
# Model: B2 order on bcc, B fractions c+eta and c-eta on the two sublattices,
#     g = -A c(1-c) - B eta^2 + kT/2 [s(c+eta) + s(c-eta)],
#     s(x) = x ln x + (1-x) ln(1-x); terms linear in c are dropped.
# A = W1 + W2, B = W1 - W2, W = (number of neighbours)*(ordering energy).
# Energies in eV, temperatures in K, lengths in nm.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, xlogy

KB = constants.k / constants.e
Z = 8


def mix(x):
    return xlogy(x, x) + xlogy(1 - x, 1 - x)


def logit(x):
    return np.log(x / (1 - x))


def free_energy(c, eta, kT, A, B):
    return (-A * c * (1 - c) - B * eta**2
            + 0.5 * kT * (mix(c + eta) + mix(c - eta)))


def relaxed_order(c, kT, B):
    """Non-negative equilibrium order from the stationarity condition."""
    if kT >= 2 * B * c * (1 - c):
        return 0.0

    def slope(eta):
        return -2 * B * eta + 0.5 * kT * (logit(c + eta) - logit(c - eta))
    return brentq(slope, 1e-4, min(c, 1 - c) * (1 - 1e-12), xtol=1e-14)


def hessian(c, eta, kT, A, B):
    """Return g_cc, g_ce, g_ee."""
    inv_a = 1 / ((c + eta) * (1 - c - eta))
    inv_b = 1 / ((c - eta) * (1 - c + eta))
    total = 0.5 * kT * (inv_a + inv_b)
    return 2 * A + total, 0.5 * kT * (inv_a - inv_b), total - 2 * B


def factors(c, kT, A, B):
    """Return equilibrium order, frozen factor, relaxed factor."""
    eta = relaxed_order(c, kT, B)
    cc, ce, ee = hessian(c, eta, kT, A, B)
    scale = c * (1 - c) / kT
    return eta, scale * cc, scale * (cc - ce**2 / ee)


def second_derivative(f, x, h=1e-3):
    return (-f(x + 2*h) + 16*f(x + h) - 30*f(x)
            + 16*f(x - h) - f(x - 2*h)) / (12 * h**2)


def minimized_energy(c, kT, A, B):
    """Minimum over order found from energy values alone."""
    top = min(c, 1 - c) * (1 - 1e-12)
    return minimize_scalar(lambda e: free_energy(c, e, kT, A, B),
                           bounds=(0, top), method="bounded",
                           options={"xatol": 1e-10}).fun


# ---------------- example parameters (rough beta-brass regime) -------------
T_ORDER, T, C, LATTICE = 740.0, 500.0, 0.47, 0.295
kT = KB * T
W = 2 * KB * T_ORDER          # puts the c = 1/2 ordering temperature at T_ORDER
P = C * (1 - C)
print(f"ordering temperature at c=1/2: {T_ORDER:.0f} K")
print(f"temperature: {T:.0f} K, kT = {kT:.5f} eV")
print(f"composition c: {C:.2f}, lattice parameter: {LATTICE:.3f} nm")
print(f"W = A = B: {W:.5f} eV, per bond W/8: {W / Z:.5f} eV")

# ---------------- mean-field energy against explicit bond counting ---------
rng = np.random.default_rng(4)
size, test_c, test_eta = 60, 0.4, 0.25
sub_a = rng.random((size,) * 3) < test_c + test_eta
sub_b = rng.random((size,) * 3) < test_c - test_eta
first = np.mean([np.mean(sub_b != np.roll(sub_a, (i, j, k), (0, 1, 2)))
                 for i in (0, 1) for j in (0, 1) for k in (0, 1)])
second = np.mean([np.mean(s != np.roll(s, 1, axis))
                  for s in (sub_a, sub_b) for axis in range(3)])
assert abs(first - 2 * (test_c * (1 - test_c) + test_eta**2)) < 5e-3
assert abs(second - 2 * (test_c * (1 - test_c) - test_eta**2)) < 5e-3

# ---------------- Schur complement against direct minimization -------------
worst = 0.0
for c in (0.20, 0.35, 0.47, 0.50):
    for fraction in (0.6, 0.8, 0.95, 1.2):
        t = fraction * 2 * W * c * (1 - c)
        eta, frozen, relaxed = factors(c, t, W, W)
        direct = c * (1 - c) / t * second_derivative(
            lambda x: minimized_energy(x, t, W, W), c)
        fixed = c * (1 - c) / t * second_derivative(
            lambda x: free_energy(x, eta, t, W, W), c)
        worst = max(worst, abs(direct / relaxed - 1), abs(fixed / frozen - 1))
        if fraction > 1 or c == 0.5:
            assert abs(fixed - direct) < 1e-4 * direct
        else:
            assert fixed > direct * (1 + 1e-4)
assert worst < 1e-4
print(f"largest relative error, 16 cases: {worst:.1e}")

# ---------------- main numbers ---------------------------------------------
eta0, frozen0, relaxed0 = factors(C, kT, W, W)
cc, ce, ee = hessian(C, eta0, kT, W, W)
print(f"equilibrium order eta: {eta0:.5f}")
print(f"B fractions on sublattices: {C + eta0:.5f}, {C - eta0:.5f}")
print(f"g_cc: {cc:.5f} eV, g_ce: {ce:.5f} eV, g_ee: {ee:.5f} eV")
print(f"Schur term g_ce^2/g_ee: {ce**2 / ee:.5f} eV")
print(f"G'': {cc - ce**2 / ee:.5f} eV")
print(f"Phi frozen: {frozen0:.4f}, Phi relaxed: {relaxed0:.4f}")
print(f"ratio frozen/relaxed: {frozen0 / relaxed0:.4f}")
for temp in (400, 500, 600, 700):
    e, f, r = factors(C, KB * temp, W, W)
    print(f"T={temp} K: eta {e:.4f}, frozen {f:.4f}, relaxed {r:.4f}")
e, f, r = factors(0.5, kT, W, W)
print(f"c=0.50, 500 K: eta {e:.4f}, frozen {f:.4f}, relaxed {r:.4f}")

# ---------------- other choices of the frozen variable ---------------------
step = 1e-4
follow = (relaxed_order(C + step, kT, W)
          - relaxed_order(C - step, kT, W)) / (2 * step)
assert abs(follow + ce / ee) < 1e-4
print(f"slope of equilibrium order d eta/dc: {follow:.4f}")
sigma = eta0 / P
paths = {
    "eta": (lambda c: eta0, 0.0),
    "c-eta (B on poor sublattice)": (lambda c: eta0 + c - C, 1.0),
    "eta/c": (lambda c: eta0 * c / C, eta0 / C),
    "eta/[c(1-c)]": (lambda c: sigma * c * (1 - c), sigma * (1 - 2 * C)),
}
for name, (path, slope) in paths.items():
    value = P / kT * second_derivative(
        lambda c: free_energy(c, path(c), kT, W, W), C)
    predicted = relaxed0 + P / kT * ee * (slope - follow)**2
    assert abs(value / predicted - 1) < 1e-4 and value >= relaxed0
    print(f"Phi with {name} frozen: {value:.4f}")

# ---------------- order quenched in from elsewhere -------------------------
eta_700 = relaxed_order(C, KB * 700, W)
quenched = P / kT * hessian(C, eta_700, kT, W, W)[0]
disordered = P / kT * hessian(C, 0.0, kT, W, W)[0]
assert quenched < relaxed0 and disordered < relaxed0
print(f"Phi at 500 K, eta frozen from 700 K: {quenched:.4f}")
print(f"Phi at 500 K, eta frozen at zero: {disordered:.4f}")

# ---------------- fluctuations by explicit sums over occupations -----------
mu = -W * (1 - 2 * C) + 0.5 * kT * (logit(C + eta0) + logit(C - eta0))


def log_weight(na, nb, sites):
    c, eta = (na + nb) / (2 * sites), (na - nb) / (2 * sites)
    count = (2 * gammaln(sites + 1) - gammaln(na + 1) - gammaln(nb + 1)
             - gammaln(sites - na + 1) - gammaln(sites - nb + 1))
    return count + 2 * sites * (W * (c * (1 - c) + eta**2) + mu * c) / kT


def scaled_variance(na, nb, sites):
    logs = log_weight(na, nb, sites)
    weight = np.exp(logs - logs.max())
    weight /= weight.sum()
    c = (na + nb) / (2 * sites)
    mean = np.sum(weight * c)
    return 2 * sites * np.sum(weight * (c - mean)**2)


errors = []
for sites in (5000, 20000):
    half = int(5 * np.sqrt(sites))
    mid_a, mid_b = round(sites * (C + eta0)), round(sites * (C - eta0))
    na = np.arange(max(0, mid_a - half), min(sites, mid_a + half) + 1.0)
    nb = np.arange(max(0, mid_b - half), min(sites, mid_b + half) + 1.0)
    free = P / scaled_variance(na[:, None], nb[None, :], sites)
    difference = round(2 * sites * eta0)
    na = np.arange(difference, sites + 1.0)
    held = P / scaled_variance(na, na - difference, sites)
    errors.append(abs(free / relaxed0 - 1))
    print(f"sums, N={2 * sites}: Phi fixed eta {held:.4f}, free {free:.4f}")
assert errors[1] < 0.01 and errors[1] < 0.5 * errors[0]
assert abs(held / frozen0 - 1) < 0.01

# ---------------- finite mean-field jump at the ordering temperature -------
for c in (0.25, C):
    p = c * (1 - c)
    e, f, r = factors(c, 2 * W * p * (1 - 1e-5), W, W)
    jump = 3 * (1 - 2 * c)**2 / (2 * (1 - 3 * p))
    assert abs((f - r) / jump - 1) < 2e-3
    print(f"c={c:.2f}: Tc {2 * W * p / KB:.1f} K, jump of Phi {jump:.4f}")

# ---------------- freezing can change the sign (formal parameters) ---------
A_formal, c_formal = -W / 3, 0.25
t_formal = 0.98 * 2 * W * c_formal * (1 - c_formal)
e, f, r = factors(c_formal, t_formal, A_formal, W)
direct = c_formal * (1 - c_formal) / t_formal * second_derivative(
    lambda x: minimized_energy(x, t_formal, A_formal, W), c_formal, 5e-4)
assert f > 0 > r and abs(direct - r) < 1e-3
print(f"formal case A=-B/3, c=0.25, T=0.98 Tc(c): eta {e:.4f}")
print(f"  Phi frozen {f:.4f}, relaxed {r:.4f}")


# ---------------- neglected: short-range order (pair approximation) --------
# Extra internal variable y = probability that a neighbour pair is B-B.
def pair_y(c, eta, t, w):
    k = np.exp(2 * w / t)
    product = (c + eta) * (c - eta)
    b = k * (1 - 2 * c) + 2 * c
    return 2 * product / (b + np.sqrt(b**2 + 4 * (k - 1) * product))


def pair_probabilities(c, eta, y):
    return np.array([y, c + eta - y, c - eta - y, 1 - 2 * c + y])


def pair_order(c, t, w):
    def slope(eta):
        q = pair_probabilities(c, eta, pair_y(c, eta, t, w))
        return (Z / 2 * np.log(q[1] / q[2])
                - (Z - 1) / 2 * (logit(c + eta) - logit(c - eta)))
    return brentq(slope, 0.01, min(c, 1 - c) * (1 - 1e-6), xtol=1e-14)


def pair_relaxed_energy(c, t, w):
    eta = pair_order(c, t, w)
    y = pair_y(c, eta, t, w)
    q = pair_probabilities(c, eta, y)
    return (-Z * w * (c - y) + Z / 2 * t * np.sum(xlogy(q, q))
            - (Z - 1) / 2 * t * (mix(c + eta) + mix(c - eta)))


def pair_hessian(c, eta, y, t):
    q = pair_probabilities(c, eta, y)
    v = np.array([[0, 0, 1], [1, 1, -1], [1, -1, -1], [-2, 0, 1]], float)
    h = Z / 2 * t * (v.T / q) @ v
    for sign in (1, -1):
        x, u = c + sign * eta, np.array([1.0, sign, 0.0])
        h -= (Z - 1) / 2 * t * np.outer(u, u) / (x * (1 - x))
    return h


w_pair = KB * T_ORDER * np.log(Z / (Z - 2))
t_found = brentq(lambda x: pair_hessian(
    0.5, 0.0, pair_y(0.5, 0.0, KB * x, w_pair), KB * x)[1, 1], 500, 1000)
assert abs(t_found - T_ORDER) < 1e-4
eta_p = pair_order(C, kT, w_pair)
H = pair_hessian(C, eta_p, pair_y(C, eta_p, kT, w_pair), kT)
assert np.linalg.eigvalsh(H[1:, 1:]).min() > 0
pair_all = P / kT * H[0, 0]
pair_eta = P / kT * (H[0, 0] - H[0, 2]**2 / H[2, 2])
pair_free = P / kT * (H[0, 0] - H[0, 1:] @ np.linalg.solve(H[1:, 1:], H[1:, 0]))
direct = P / kT * second_derivative(
    lambda c: pair_relaxed_energy(c, kT, w_pair), C)
assert abs(direct / pair_free - 1) < 1e-4
assert pair_all > pair_eta > pair_free
print(f"pair model: bond energy {w_pair:.5f} eV, eta {eta_p:.4f}")
print(f"  Phi, eta and pairs frozen: {pair_all:.4f}")
print(f"  Phi, eta frozen, pairs relaxed: {pair_eta:.4f}")
print(f"  Phi, all relaxed: {pair_free:.4f}")
print(f"  ratio eta frozen/all relaxed: {pair_eta / pair_free:.4f}")

# ---------------- neglected: second neighbours and coherency strain --------
ratio = 0.2
A_second = W * (1 + ratio) / (1 - ratio)      # B, hence the order, unchanged
_, f, r = factors(C, kT, A_second, W)
assert abs((f - r) - (frozen0 - relaxed0)) < 1e-10
print(f"W2/W1={ratio:.1f} at same B: frozen {f:.4f}, relaxed {r:.4f}")
strain, modulus = 0.05, 100e9                # rough: d ln a/dc and Pa
# Beta-brass is very anisotropic: the modulus is about 50 GPa for a wave along
# a cube axis and 250 GPa along a body diagonal, so the term added to Phi runs
# from about 0.12 to 0.6 with direction. It is the same for both factors only
# if the lattice parameter does not depend on order, as assumed here.
volume = (LATTICE * 1e-9)**3 / 2
elastic = 2 * modulus * strain**2 * volume / constants.e
print(f"rough d ln a/dc {strain:.2f}, biaxial modulus {modulus / 1e9:.0f} GPa")
print(f"  coherency strain adds to both Phi: {P * elastic / kT:.4f}")

# ---------------- can order follow a composition wave? ---------------------
# Random nearest-neighbour exchange; rates in units of the atomic jump rate.
# Gradient energy is left out; it would lower Phi by about 0.05 at 3 nm and
# 0.004 at 10 nm, at least as much as the lag of the order does.
hops = LATTICE / 2 * np.array([[i, j, k] for i in (-1, 1)
                               for j in (-1, 1) for k in (-1, 1)])


def exchange_rate(q):
    return 1 - np.mean(np.cos(q * hops[:, 0]))


order_rate = exchange_rate(2 * np.pi / LATTICE)
matrix = P / kT * np.array([[cc, ce], [ce, ee]])
for wavelength in (3.0, 10.0):
    wave_rate = exchange_rate(2 * np.pi / wavelength)
    lag = wave_rate * relaxed0 / (order_rate * matrix[1, 1])
    modes = np.linalg.eigvals(np.diag([wave_rate, order_rate]) @ matrix).real
    late = modes.min() / wave_rate
    assert abs(late / relaxed0 - 1) < lag
    print(f"wave {wavelength:.0f} nm: order time/wave time {lag:.5f}, "
          f"late Phi {late:.4f}")
slow_order = np.diag([wave_rate, 1e-6 * wave_rate]) @ matrix
early = np.linalg.eigvals(slow_order).real.max() / wave_rate
assert abs(early / frozen0 - 1) < 1e-4
print(f"order made 1e6 times slower than wave: Phi {early:.4f}")

print("finished without a failed check")
```

Running it gives:

```
ordering temperature at c=1/2: 740 K
temperature: 500 K, kT = 0.04309 eV
composition c: 0.47, lattice parameter: 0.295 nm
W = A = B: 0.12754 eV, per bond W/8: 0.01594 eV
largest relative error, 16 cases: 8.1e-06
equilibrium order eta: 0.41666
B fractions on sublattices: 0.88666, 0.05334
g_cc: 0.89606 eV, g_ce: -0.21225 eV, g_ee: 0.38591 eV
Schur term g_ce^2/g_ee: 0.11673 eV
G'': 0.77932 eV
Phi frozen: 5.1804, Phi relaxed: 4.5055
ratio frozen/relaxed: 1.1498
T=400 K: eta 0.4555, frozen 12.3911, relaxed 6.8688
T=500 K: eta 0.4167, frozen 5.1804, relaxed 4.5055
T=600 K: eta 0.3407, frozen 3.1465, relaxed 3.0205
T=700 K: eta 0.1891, frozen 2.2242, relaxed 2.1912
c=0.50, 500 K: eta 0.4254, frozen 5.1028, relaxed 5.1028
slope of equilibrium order d eta/dc: 0.5500
Phi with eta frozen: 5.1804
Phi with c-eta (B on poor sublattice) frozen: 4.9574
Phi with eta/c frozen: 4.7582
Phi with eta/[c(1-c)] frozen: 4.9566
Phi at 500 K, eta frozen from 700 K: 2.6455
Phi at 500 K, eta frozen at zero: 2.4747
sums, N=10000: Phi fixed eta 5.1811, free 4.5052
sums, N=40000: Phi fixed eta 5.1798, free 4.5055
c=0.25: Tc 555.0 K, jump of Phi 0.8571
c=0.47: Tc 737.3 K, jump of Phi 0.0214
formal case A=-B/3, c=0.25, T=0.98 Tc(c): eta 0.0686
  Phi frozen 0.7230, relaxed -0.2078
pair model: bond energy 0.01834 eV, eta 0.4343
  Phi, eta and pairs frozen: 156.1177
  Phi, eta frozen, pairs relaxed: 7.5355
  Phi, all relaxed: 5.7935
  ratio eta frozen/all relaxed: 1.3007
W2/W1=0.2 at same B: frozen 5.9178, relaxed 5.2429
rough d ln a/dc 0.05, biaxial modulus 100 GPa
  coherency strain adds to both Phi: 0.2316
wave 3 nm: order time/wave time 0.04780, late Phi 4.4719
wave 10 nm: order time/wave time 0.00433, late Phi 4.5026
order made 1e6 times slower than wave: Phi 5.1804
finished without a failed check
```
